**Surface Green function of a semi-infinite chain: numerical tests and a source-lead example**

The program tests $g=[x-\sqrt{x-2t}\sqrt{x+2t}]/(2t^2)$ and the half-elliptical density $\rho_s=\sqrt{4t^2-(E-\varepsilon_0)^2}/(2\pi t^2)$ per spin. Here $x=E+i\eta-\varepsilon_0$, $\varepsilon_0$ is the on-site energy, $-t$ is the neighbour coupling and $\eta$ is a small positive energy. It asserts agreement of $g$ with direct solutions for a 40,000-site chain, and checks the choice of root, the outgoing current and the damping. It also compares the density with eigenvector weights and matrix moments, the interior Green function with a ring sum, and the lead self-energy with an explicit long lead. A further assertion shows that an 800-site chain misses the continuum when $\eta$ is far below its level spacing. For the nanowire source example the output gives $t=3.048$ eV, $\rho_s=0.0146$ eV⁻¹ and $\Gamma=0.853$ eV at 60 meV above the subband edge. The output also gives estimates for scattering, temperature, nonparabolicity and higher subbands; of these, nonparabolicity changes $\rho_s$ at the Fermi level most. The rise is 36% with the mass taken at the subband edge and the Fermi level held 60 meV above that edge; at fixed electron density it is smaller. The printed subband edges, line density and electron share assume parabolic bands and a wire along a valley axis, with its faces normal to the other two. With the same nonparabolicity in every subband and the Fermi level again 60 meV above the lowest edge, the higher subbands hold about 12% of the electrons instead of 4%.

## Numerical check

```python
# Result under test: end-site retarded Green function of a semi-infinite chain
#   g = [x - sqrt(x-2t) sqrt(x+2t)]/(2 t^2),  x = E + i*eta - eps0,
# and its half-elliptical density of states
#   rho = sqrt(4t^2-(E-eps0)^2)/(2 pi t^2) per spin inside the band.
# eps0: on-site energy; -t: neighbour matrix element; a: site spacing.
# Energies are in eV and lengths in nm unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.special import expit


def surface_g(z, eps0, t):
    x = np.asarray(z, dtype=complex) - eps0
    return (x - np.sqrt(x - 2*t)*np.sqrt(x + 2*t))/(2*t*t)


def surface_dos(energy, eps0, t):
    x = energy - eps0
    return np.sqrt(max(4*t*t - x*x, 0.0))/(2*np.pi*t*t)


def first_column(z, onsite, t):
    """First column of (z-H)^-1 by direct solution of the linear system."""
    n = len(onsite)
    bands = np.full((3, n), t, dtype=complex)
    bands[1] = z - onsite
    source = np.zeros(n, dtype=complex)
    source[0] = 1.0
    return solve_banded((1, 1), bands, source)


# Example inputs: rough values for an n-channel nanowire source
mass = 0.20
heavy_mass = 0.90
a = 0.25
width = 3.0
fermi = 0.060                # above the lowest subband edge
temperature = 300.0          # K
mobility = 100.0             # cm^2/(V s)
alpha = 0.5                  # nonparabolicity, 1/eV
kinetic = const.hbar**2/(2*const.m_e)/const.e*1e18   # eV nm^2
hbar_ev = const.hbar/const.e
t = kinetic/(mass*a*a)
eps0 = 2*t                   # puts the band bottom at zero energy

# Long-chain solution against the closed form, root choice and current
n_long = 40000
eta = 1e-3*t
long_onsite = np.full(n_long, eps0)
scaled_energies = [-0.95, -0.5, 0.0, 0.4, 0.9, 1.2, (fermi - eps0)/(2*t)]
table = []
for u in scaled_energies:
    energy = eps0 + 2*t*u
    z = energy + 1j*eta
    column = first_column(z, long_onsite, t)
    g = surface_g(z, eps0, t)
    assert abs(column[0] - g) < 1e-8*abs(g)
    assert np.allclose(column[1:10]/column[:9], -t*g, rtol=1e-7)
    other = 1/(t*t*g)
    assert abs(t*other) > 1 and abs(column[0] - other) > 1e-3/t
    x = z - eps0
    single_root = (x - np.sqrt(x*x - 4*t*t))/(2*t*t)
    if u < 0:
        assert abs(column[0] - single_root) > 0.1/t
    if abs(u) < 1:
        dos = surface_dos(energy, eps0, t)
        # Finite eta removes a little current before the first bond.
        current = 2*t*np.imag(np.conj(column[0])*column[1])
        assert current > 0 and abs(current/(2*np.pi*dos) - 1) < 0.02
        sine = np.sqrt(1 - u*u)
        damping = -np.log(abs(column[1]/column[0]))
        assert abs(damping/(eta/(2*t*sine)) - 1) < 0.01
    g_limit = complex(surface_g(energy, eps0, t))
    table.append((u, t*g_limit.real, t*g_limit.imag,
                  t*surface_dos(energy, eps0, t), -t*column[0].imag/np.pi))

# Eigenvector weights against the integrated half-ellipse
n_eig = 800
levels, vectors = eigh_tridiagonal(np.full(n_eig, eps0), np.full(n_eig-1, -t))
weights = vectors[0]**2
cumulative_error = 0.0
for u in [-0.8, -0.3, 0.1, 0.6, 0.95]:
    energy = eps0 + 2*t*u
    area = quad(surface_dos, eps0-2*t, energy, args=(eps0, t))[0]
    counted = weights[levels <= energy].sum()
    cumulative_error = max(cumulative_error, abs(area - counted))
assert cumulative_error < 2.1/(n_eig + 1)   # at most one discrete weight

# Moments of the half-ellipse against powers of a small matrix
small_h = -np.eye(8, k=1) - np.eye(8, k=-1)
moments = []
for power in [0, 2, 4]:
    from_density = quad(lambda e: ((e-eps0)/t)**power*surface_dos(e, eps0, t),
                        eps0-2*t, eps0+2*t)[0]
    from_matrix = np.linalg.matrix_power(small_h, power)[0, 0]
    assert abs(from_density - from_matrix) < 1e-6
    moments.append(from_density)

# With eta far below the level spacing a finite chain misses the continuum
middle = 0.5*(levels[n_eig//2] + levels[n_eig//2 + 1])
sparse_dos = -first_column(middle + 1e-7j*t, np.full(n_eig, eps0), t)[0].imag/np.pi
sparse_ratio = sparse_dos/surface_dos(middle, eps0, t)
assert sparse_ratio < 0.01

# Interior site from a ring sum over wave numbers
phases = 2*np.pi*np.arange(n_long)/n_long
for u in [-0.7, 0.2, 0.9]:
    z = eps0 + 2*t*u + 1j*eta
    ring = np.mean(1/(z - eps0 + 2*t*np.cos(phases)))
    joined = 1/(z - eps0 - 2*t*t*surface_g(z, eps0, t))
    assert abs(ring/joined - 1) < 1e-6
    bulk_limit = 1/(np.pi*2*t*np.sqrt(1-u*u))
    assert abs(-ring.imag/np.pi/bulk_limit - 1) < 0.01

# Device with an explicit long lead against the lead self-energy
device = eps0 + t*np.array([0.3, -0.2, 0.5, 0.1])
z = eps0 - 0.6*t + 1j*eta
explicit = first_column(z, np.concatenate((device, long_onsite)), t)[:4]
reduced = z*np.eye(4) - np.diag(device) + t*(np.eye(4, k=1) + np.eye(4, k=-1))
reduced[-1, -1] -= t*t*surface_g(z, eps0, t)
assert np.allclose(explicit, np.linalg.inv(reduced)[:, 0], rtol=1e-7, atol=1e-10)

# Lead quantities at the Fermi level
g_f = complex(surface_g(fermi, eps0, t))
phase = np.angle(-t*g_f)
assert abs(eps0 - 2*t*np.cos(phase) - fermi) < 1e-10
self_energy = t*t*g_f
gamma = -2*self_energy.imag
velocity = 2*t*a*np.sin(phase)/hbar_ev              # nm/s
dos_f = surface_dos(fermi, eps0, t)
edge_dos = np.sqrt(fermi)/(np.pi*t**1.5)
assert abs(dos_f/edge_dos - 1) < fermi/(4*t)
bulk_dos = 1/(np.pi*np.sqrt(4*t*t-(fermi-eps0)**2))
k_continuum = np.sqrt(mass*fermi/kinetic)
t_half = 4*t
dos_half = surface_dos(fermi, 2*t_half, t_half)

# Sizes of neglected effects
tau = mobility*1e-4*mass*const.m_e/const.e
broadening = hbar_ev/(2*tau)
g_broad = complex(surface_g(fermi+1j*broadening, eps0, t))
dos_broad = -g_broad.imag/np.pi
dos_edge_broad = -complex(surface_g(1j*broadening, eps0, t)).imag/np.pi
free_path = -a/(2*np.log(abs(t*g_broad)))
assert abs(free_path/(velocity*tau) - 1) < 0.10
kt = const.k*temperature/const.e


def thermal_integrand(energy):
    f = expit((fermi-energy)/kt)
    return surface_dos(energy, eps0, t)*f*(1-f)/kt


dos_thermal = quad(thermal_integrand, 0, fermi+30*kt, epsabs=1e-12)[0]
confinement = kinetic*np.pi**2/width**2*(1/mass + 1/heavy_mass)
energy_np = (-1 + np.sqrt(1 + 4*alpha*confinement))/(2*alpha)
mass_factor = 1 + 2*alpha*energy_np
t_np = t/mass_factor
dos_np = surface_dos(fermi, 2*t_np, t_np)
next_edge = 3*kinetic*np.pi**2/(heavy_mass*width**2)
heavy_edge = kinetic*np.pi**2/width**2*(1/mass - 1/heavy_mass)


def line_density(edge, transport_mass, copies):
    occupation = lambda k: expit((fermi-edge-kinetic*k*k/transport_mass)/kt)
    return 2*copies/np.pi*quad(occupation, 0, 8, epsabs=1e-11)[0]


n_lowest = line_density(0, mass, 4)
n_next = line_density(next_edge, mass, 4)
n_heavy = line_density(heavy_edge, heavy_mass, 2)
higher_share = (n_next+n_heavy)/(n_lowest+n_next+n_heavy)

print("u=(E-eps0)/2t; t*Re g; t*Im g; t*DOS formula; t*DOS long chain")
for row in table:
    print("%8.4f %9.5f %9.5f %9.5f %9.5f" % row)
print(f"long chain: {n_long} sites, eta/t = {eta/t:.4f}")
print("DOS moments 0, 2, 4 in powers of t:", *[f"{m:.6f}" for m in moments])
print(f"cumulative DOS error, {n_eig} sites: {cumulative_error:.5f}")
print(f"DOS ratio between levels, eta=1e-7 t: {sparse_ratio:.2e}")
print(f"transport mass, heavy mass: {mass:.2f}, {heavy_mass:.2f} m_e")
print(f"grid spacing, wire width: {a:.2f}, {width:.1f} nm")
print(f"Fermi level above subband edge: {fermi:.3f} eV")
print(f"temperature: {temperature:.0f} K; mobility: {mobility:.0f} cm2/Vs")
print(f"hbar^2/(2 m_e): {kinetic:.6f} eV nm2")
print(f"hopping t: {t:.4f} eV; on-site energy: {eps0:.4f} eV")
print(f"grid bandwidth 4t: {4*t:.3f} eV")
print(f"phase ka: {phase:.5f} rad")
print(f"wave number grid, continuum: {phase/a:.5f}, {k_continuum:.5f} 1/nm")
print(f"group velocity: {velocity*1e-7:.4e} cm/s")
print(f"surface g: {g_f.real:.5f} {g_f.imag:+.5f} i 1/eV")
print(f"surface DOS: {dos_f:.6f} 1/eV per spin per site")
print(f"surface DOS, edge approximation: {edge_dos:.6f} 1/eV")
print(f"interior-site DOS: {bulk_dos:.5f} 1/eV per spin per site")
print(f"self-energy: {self_energy.real:.4f} {self_energy.imag:+.4f} i eV")
print(f"contact broadening Gamma: {gamma:.4f} eV")
print(f"surface DOS at spacing {a/2:.3f} nm: {dos_half:.6f} 1/eV")
print(f"surface DOS ratio, full to half spacing: {dos_f/dos_half:.3f}")
print(f"scattering time: {tau*1e15:.2f} fs; hbar/2tau: {broadening*1e3:.2f} meV")
print(f"mean free path from damping: {free_path:.2f} nm")
print(f"mean free path v*tau: {velocity*tau:.2f} nm")
print(f"surface DOS with scattering: {dos_broad:.6f} 1/eV")
print(f"band-edge surface DOS with scattering: {dos_edge_broad:.6f} 1/eV")
print(f"kT: {kt*1e3:.2f} meV; thermal surface DOS: {dos_thermal:.6f} 1/eV")
print(f"parabolic confinement energy: {confinement:.4f} eV")
print(f"nonparabolicity: {alpha:.2f} 1/eV; mass factor: {mass_factor:.4f}")
print(f"surface DOS with nonparabolic mass: {dos_np:.6f} 1/eV")
print(f"next subband edge: {next_edge:.4f} eV")
print(f"heavy-transport subband edge: {heavy_edge:.4f} eV")
print(f"lowest-subband line density, 4 valleys: {n_lowest:.4f} 1/nm")
print(f"lowest-subband mean density: {n_lowest/width**2*1e21:.3e} cm^-3")
print(f"electron share in higher subbands: {100*higher_share:.2f} percent")
print("checks complete")
```

Printed output:

```
u=(E-eps0)/2t; t*Re g; t*Im g; t*DOS formula; t*DOS long chain
 -0.9500  -0.95000  -0.31225   0.09939   0.09923
 -0.5000  -0.50000  -0.86603   0.27566   0.27551
  0.0000   0.00000  -1.00000   0.31831   0.31815
  0.4000   0.40000  -0.91652   0.29174   0.29158
  0.9000   0.90000  -0.43589   0.13875   0.13859
  1.2000   0.53668   0.00000   0.00000   0.00013
 -0.9902  -0.99016  -0.13996   0.04455   0.04441
long chain: 40000 sites, eta/t = 0.0010
DOS moments 0, 2, 4 in powers of t: 1.000000 1.000000 2.000000
cumulative DOS error, 800 sites: 0.00114
DOS ratio between levels, eta=1e-7 t: 4.00e-05
transport mass, heavy mass: 0.20, 0.90 m_e
grid spacing, wire width: 0.25, 3.0 nm
Fermi level above subband edge: 0.060 eV
temperature: 300 K; mobility: 100 cm2/Vs
hbar^2/(2 m_e): 0.038100 eV nm2
hopping t: 3.0480 eV; on-site energy: 6.0960 eV
grid bandwidth 4t: 12.192 eV
phase ka: 0.14042 rad
wave number grid, continuum: 0.56168, 0.56121 1/nm
group velocity: 3.2405e+07 cm/s
surface g: -0.32486 -0.04592 i 1/eV
surface DOS: 0.014616 1/eV per spin per site
surface DOS, edge approximation: 0.014652 1/eV
interior-site DOS: 0.37309 1/eV per spin per site
self-energy: -3.0180 -0.4266 i eV
contact broadening Gamma: 0.8532 eV
surface DOS at spacing 0.125 nm: 0.001830 1/eV
surface DOS ratio, full to half spacing: 7.985
scattering time: 11.37 fs; hbar/2tau: 28.94 meV
mean free path from damping: 3.78 nm
mean free path v*tau: 3.68 nm
surface DOS with scattering: 0.014522 1/eV
band-edge surface DOS with scattering: 0.006709 1/eV
kT: 25.85 meV; thermal surface DOS: 0.013555 1/eV
parabolic confinement energy: 0.2553 eV
nonparabolicity: 0.50 1/eV; mass factor: 1.2291
surface DOS with nonparabolic mass: 0.019905 1/eV
next subband edge: 0.1393 eV
heavy-transport subband edge: 0.1625 eV
lowest-subband line density, 4 valleys: 1.3265 1/nm
lowest-subband mean density: 1.474e+20 cm^-3
electron share in higher subbands: 3.91 percent
checks complete
```
